# Does growth enhancement beside a mask prove surface migration?: test program

```python
"""Vapour diffusion versus adatom migration in selective-area growth.

Result under test: an inert mask with immobile adatoms still enhances growth,
over a lateral scale that depends on ell = D/k and on the mask width, and that
the stripe period and H can limit. Mask adatoms add an edge contribution
whose range on the crystal is the crystal incorporation length L_c.
D: gas diffusivity; k: crystal uptake velocity; n: vapour density (top = 1);
R: vapour-fed growth divided by growth without masks; H: gas-layer height;
lambda: transport mean free path; s: sticking probability;
L_mask: adatom length on mask; d: distance from mask edge on crystal.
Lengths are in angstrom and energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy import constants, sparse
from scipy.fft import dct
from scipy.sparse.linalg import spsolve
from scipy.special import sici

MICRON = constants.micro / constants.angstrom


def graded(length, count, strength):
    t = np.linspace(0, 1, count + 1)
    return length * np.sinh(strength * t) / np.sinh(strength)


def conductance_chain(conductance):
    """Positive matrix of a chain with closed ends."""
    diagonal = np.r_[conductance, 0] + np.r_[0, conductance]
    return sparse.diags([-conductance, diagonal, -conductance], [-1, 0, 1])


def solve_gas(ell, width, period, height, mask_length=0.0):
    """Finite volumes for vapour, optionally coupled to mask adatoms.

    Mask adsorption velocity equals k. Returned capture is J/(k n_p), a
    length, for one mask edge; n_p is the vapour density at the crystal
    surface without masks.
    """
    half = width / 2
    mask_faces = half - graded(half, 60, 7)[::-1]
    open_faces = half + graded(period / 2 - half, 110, 10)
    xf = np.r_[mask_faces, open_faces[1:]]
    zf = graded(height, 90, 10)
    dx, dz = np.diff(xf), np.diff(zf)
    xc, zc = (xf[1:] + xf[:-1]) / 2, (zf[1:] + zf[:-1]) / 2
    nx, nz, nm = len(xc), len(zc), 60
    matrix = sparse.kron(conductance_chain(1 / np.diff(xc)), sparse.diags(dz))
    matrix = matrix + sparse.kron(sparse.diags(dx),
                                 conductance_chain(1 / np.diff(zc)))
    extra, source = np.zeros((nx, nz)), np.zeros((nx, nz))
    top = dx / (height - zc[-1])
    extra[:, -1] += top
    source[:, -1] = top
    extra[nm:, 0] += dx[nm:] / (ell + zc[0])
    exchange = dx[:nm] / (ell + zc[0])
    if mask_length:
        extra[:nm, 0] += exchange
    matrix = matrix + sparse.diags(extra.ravel())
    rhs = source.ravel()
    if mask_length:
        edge_gap = half - xc[nm - 1]
        edge = np.zeros(nm)
        edge[-1] = 1 / edge_gap
        surface = mask_length**2 / ell * (
            conductance_chain(1 / np.diff(xc[:nm])) + sparse.diags(edge))
        surface = surface + sparse.diags(exchange)
        link = sparse.csr_matrix(
            (-exchange, (np.arange(nm) * nz, np.arange(nm))),
            shape=(nx * nz, nm))
        matrix = sparse.bmat([[matrix, link], [link.T, surface]])
        rhs = np.r_[rhs, np.zeros(nm)]
    answer = spsolve(matrix.tocsc(), rhs)
    bottom = answer[:nx * nz].reshape(nx, nz)[:, 0]
    capture = 0.0
    if mask_length:
        capture = mask_length**2 * answer[-1] / edge_gap
    reference = 1 / (1 + height / ell)
    return {"d": xc[nm:] - half, "dx": dx[nm:],
            "R": bottom[nm:] * ell / (ell + zc[0]) / reference,
            "capture": capture / reference}


def wall_length_transport(sticking):
    """Extrapolation length / lambda from angle-resolved gas transport."""
    nodes, weights = np.polynomial.legendre.leggauss(8)
    positive, half_weights = (nodes + 1) / 2, weights / 2
    mu = np.r_[-positive, positive]
    weight = np.r_[half_weights, half_weights]
    count, thickness = 240, 12.0
    step = thickness / count
    difference = sparse.diags([-1, 1], [0, 1], shape=(count, count + 1))
    average = sparse.diags([0.5, 0.5], [0, 1], shape=(count, count + 1))
    scatter = np.eye(16) - 0.5 * np.outer(np.ones(16), weight)
    interior = sparse.kron(difference / step, sparse.diags(mu))
    interior = interior + sparse.kron(average, scatter)
    boundary = sparse.lil_matrix((16, 16 * (count + 1)))
    for i in range(8):
        boundary[i, 8 + i] = 1
        for j in range(8):
            boundary[i, j] = -2 * (1 - sticking) * weight[j] * positive[j]
        boundary[8 + i, 16 * count + i] = 1
    rhs = np.zeros(16 * (count + 1))
    rhs[-8:] = 1
    field = spsolve(sparse.vstack([interior, boundary]).tocsc(), rhs)
    density = field.reshape(count + 1, 16) @ weight / 2
    z = np.linspace(0, thickness, count + 1)
    middle = (z > 4) & (z < 8)
    slope, intercept = np.polyfit(z[middle], density[middle], 1)
    return intercept / slope


def lattice_capture(sites, energy_difference, thermal):
    """One-edge capture / arrival per site; desorption rate is unity."""
    hop = np.exp(energy_difference / thermal) / 4
    matrix = np.diag(np.full(sites, 2 * hop + 1))
    matrix -= np.diag(np.full(sites - 1, hop), 1)
    matrix -= np.diag(np.full(sites - 1, hop), -1)
    return hop * np.linalg.solve(matrix, np.ones(sites))[0]


def half_distance(result):
    excess = result["R"] - 1
    return np.interp(excess[0] / 2, excess[::-1], result["d"][::-1])


# Round model parameters
mean_free_path, sticking = 2.0e4, 0.125
width, period, height = 1.0e6, 1.6e7, 4.0e6
thermal, hop_length, energy_difference = 0.08, 4.0, 1.36
crystal_length = 1.0e4
ell = 4 * mean_free_path * (1 - sticking / 2) / (3 * sticking)
mask_length = hop_length / 2 * np.exp(energy_difference / (2 * thermal))
needed_energy = 2 * thermal * np.log(2 * ell / hop_length)

# Kinetic wall law: its neglected boundary-layer term is a few percent of lambda
transport_ratio = wall_length_transport(sticking)
assert abs(transport_ratio * mean_free_path / ell - 1) < 0.01
assert abs(wall_length_transport(0.5) / (4 * 0.75 / 1.5) - 1) < 0.03

# Lattice adatoms: compare explicit capture with continuum collection law
test_length = 0.5 * np.exp(0.8 / (2 * thermal))
for sites in (200, 600):
    predicted = test_length * np.tanh((sites + 1) / (2 * test_length))
    assert abs(lattice_capture(sites, 0.8, thermal) / predicted - 1) < 0.02
saturation = (lattice_capture(1200, 0.8, thermal)
              / lattice_capture(600, 0.8, thermal))
assert abs(saturation - 1) < 0.01

# Full vapour solution: finite volumes against a cosine-mode surface equation
vapour = solve_gas(ell, width, period, height)
count = 800
x = (np.arange(count) + 0.5) * period / (2 * count)
modes = dct(np.eye(count), axis=0, norm="ortho")
q = 2 * np.pi * np.arange(count) / period
response = np.r_[1 / height, q[1:] / np.tanh(q[1:] * height)]
surface_matrix = ell * (modes.T @ (response[:, None] * modes))
surface_matrix += np.diag((x > width / 2).astype(float))
surface_density = np.linalg.solve(surface_matrix,
                                  np.full(count, ell / height))
spectral_R = surface_density * (1 + height / ell)
distance = x - width / 2
chosen = (distance > 5 * MICRON) & (distance < 200 * MICRON)
finite_R = np.interp(distance[chosen], vapour["d"], vapour["R"])
solver_difference = np.max(np.abs(finite_R / spectral_R[chosen] - 1))
assert solver_difference < 0.01

# Fine-stripe limit; finite period leaves a small constriction correction
fine = solve_gas(ell, 0.05 * ell, 0.1 * ell, height)
fine_mean = np.average(fine["R"], weights=fine["dx"])
fine_formula = (1 + height / ell) / (1 + 0.5 * height / ell)
assert abs(fine_mean / fine_formula - 1) < 0.02


def auxiliary_g(u):
    sine_integral, cosine_integral = sici(u)
    return (-cosine_integral * np.cos(u)
            - (sine_integral - np.pi / 2) * np.sin(u))


# Narrow-mask law; tolerance covers first order in width and finite height
for u in (0.5, 2.0):
    integral = mp.quadosc(lambda t: mp.cos(t) / (t + u), [0, mp.inf], omega=1)
    assert abs(float(integral) - auxiliary_g(u)) < 1e-8
assert abs(auxiliary_g(30.0) * 30.0**2 - 1) < 0.01
narrow_width = 0.01 * ell
narrow = solve_gas(ell, narrow_width, period, height)
for u in (0.5, 1.0, 2.0):
    index = np.argmin(np.abs(narrow["d"] - u * ell))
    law = (narrow_width / (np.pi * ell)
           * auxiliary_g(narrow["d"][index] / ell))
    assert abs((narrow["R"][index] - 1) / law - 1) < 0.05

# Coupled migration removes vapour over the mask and feeds the crystal edge
coupled = solve_gas(ell, width, period, height, mask_length)
long_case = solve_gas(ell, width, period, height, ell)
assert np.all(coupled["R"] < vapour["R"])
assert np.all(long_case["R"] < coupled["R"])
capture_estimate = (coupled["R"][0] * mask_length
                    * np.tanh(width / (2 * mask_length)))
assert abs(coupled["capture"] / capture_estimate - 1) < 0.15

# Explicit crystal adatom balance against the superposed edge contribution
d, dx = coupled["d"], coupled["dx"]
crystal_matrix = crystal_length**2 * conductance_chain(1 / np.diff(d))
crystal_matrix = crystal_matrix + sparse.diags(dx)
crystal_source = coupled["R"] * dx
crystal_source[0] += coupled["capture"]
total_growth = spsolve(crystal_matrix.tocsc(), crystal_source)
edge_growth = (coupled["capture"] / crystal_length
               * np.exp(-d / crystal_length))
near = d < 50 * MICRON
assert np.max(np.abs(total_growth[near]
                     / (coupled["R"] + edge_growth)[near] - 1)) < 0.05
dominates = edge_growth > coupled["R"] - 1
assert dominates[0] and not dominates[np.argmin(np.abs(d - ell))]
crossing = np.flatnonzero(~dominates)[0]
gap = edge_growth - (coupled["R"] - 1)
crossover = np.interp(0, [gap[crossing], gap[crossing - 1]],
                      [d[crossing], d[crossing - 1]])

# Longer gas length and wider mask
longer = solve_gas(2 * ell, width, period, height)
wider = solve_gas(ell, 2 * width, period, height)
range_one, range_two = half_distance(vapour), half_distance(longer)
assert range_two > 1.1 * range_one
excess_one = np.interp(ell, vapour["d"], vapour["R"]) - 1
excess_wide = np.interp(ell, wider["d"], wider["R"]) - 1
assert excess_wide > 1.2 * excess_one


def show(label, value, unit="dimensionless"):
    print(f"{label}: {value:.5g} {unit}")


show("Transport mean free path", mean_free_path, "angstrom")
show("Sticking probability", sticking)
show("Gas length ell", ell, "angstrom")
show("Gas length ell, converted", ell / MICRON, "micrometre")
show("Transport solution for ell/lambda", transport_ratio)
show("Mask width", width, "angstrom")
show("Stripe period", period, "angstrom")
show("Gas-layer height", height, "angstrom")
show("Thermal energy", thermal, "eV")
show("Hop length", hop_length, "angstrom")
show("Desorption minus hop energy", energy_difference, "eV")
show("Mask adatom length", mask_length, "angstrom")
show("Mask adatom length, converted", mask_length / MICRON, "micrometre")
show("Energy difference needed for mask length = ell", needed_energy, "eV")
show("Crystal incorporation length", crystal_length, "angstrom")
show("Largest difference of two gas solvers", 100 * solver_difference, "%")
show("Fine stripes, half open: computed mean R", fine_mean)
show("Fine stripes, half open: formula R", fine_formula)
show("Vapour-only R in first cell at edge", vapour["R"][0])
print("Profile: d/angstrom, vapour-only R, coupled vapour R, edge addition")
for point in (5e4, 1e5, 2e5, 5e5, 1e6):
    values = [np.interp(point, d, profile) for profile in
              (vapour["R"], coupled["R"])]
    addition = (coupled["capture"] / crystal_length
                * np.exp(-point / crystal_length))
    print(f"{point:.0f}  {values[0]:.4f}  {values[1]:.4f}  {addition:.3e}")
show("Captured edge flux / (k n_p)", coupled["capture"], "angstrom")
show("Edge addition to R at d=0", coupled["capture"] / crystal_length)
show("Edge addition equals vapour excess at d", crossover, "angstrom")
show("Crossover, converted", crossover / MICRON, "micrometre")
show("Vapour half-excess distance", range_one, "angstrom")
show("Half-excess distance, converted", range_one / MICRON, "micrometre")
show("Half-excess distance with doubled ell", range_two, "angstrom")
show("Vapour excess at d=ell, original mask", excess_one)
show("Vapour excess at d=ell, doubled mask", excess_wide)
show("Lattice capture ratio on doubling a wide mask", saturation)
show("Vapour R at d=ell if mask length = ell",
     np.interp(ell, d, long_case["R"]))
show("Captured edge flux / (k n_p) if mask length = ell",
     long_case["capture"], "angstrom")
print("every check passed")
```

Output:

```
Transport mean free path: 20000 angstrom
Sticking probability: 0.125 dimensionless
Gas length ell: 2e+05 angstrom
Gas length ell, converted: 20 micrometre
Transport solution for ell/lambda: 10.043 dimensionless
Mask width: 1e+06 angstrom
Stripe period: 1.6e+07 angstrom
Gas-layer height: 4e+06 angstrom
Thermal energy: 0.08 eV
Hop length: 4 angstrom
Desorption minus hop energy: 1.36 eV
Mask adatom length: 9829.5 angstrom
Mask adatom length, converted: 0.98295 micrometre
Energy difference needed for mask length = ell: 1.8421 eV
Crystal incorporation length: 10000 angstrom
Largest difference of two gas solvers: 0.037979 %
Fine stripes, half open: computed mean R: 1.9079 dimensionless
Fine stripes, half open: formula R: 1.9091 dimensionless
Vapour-only R in first cell at edge: 2.4053 dimensionless
Profile: d/angstrom, vapour-only R, coupled vapour R, edge addition
50000  1.9478  1.8846  1.581e-02
100000  1.7361  1.6937  1.065e-04
200000  1.4999  1.4752  4.835e-09
500000  1.2245  1.2153  4.524e-22
1000000  1.0927  1.0892  8.727e-44
Captured edge flux / (k n_p): 23458 angstrom
Edge addition to R at d=0: 2.3458 dimensionless
Edge addition equals vapour excess at d: 6939.7 angstrom
Crossover, converted: 0.69397 micrometre
Vapour half-excess distance: 1.1056e+05 angstrom
Half-excess distance, converted: 11.056 micrometre
Half-excess distance with doubled ell: 1.7656e+05 angstrom
Vapour excess at d=ell, original mask: 0.49991 dimensionless
Vapour excess at d=ell, doubled mask: 0.82516 dimensionless
Lattice capture ratio on doubling a wide mask: 1.0006 dimensionless
Vapour R at d=ell if mask length = ell: 1.1501 dimensionless
Captured edge flux / (k n_p) if mask length = ell: 3.4495e+05 angstrom
every check passed
```
